# RI-MP2 Gradients from Three-Index and Two-Index Effective Densities: a numerical check

```python
# Result under test: the gradient of the closed-shell RI-MP2 energy is
#   E^x = Vnn^x + sum D h^x + sum Gamma^P (mu nu|P)^x - sum gamma_PQ (P|Q)^x - sum W S^x
# with no stored four-index array. RHF and MP2 use the same fitted integrals.
# D: relaxed one-particle density, W: energy-weighted density,
# Gamma, gamma: three-index and two-index effective densities.
# o, v, N, M: numbers of occupied, virtual, all orbitals and auxiliary functions.
# J = (mu nu|P), V = (P|Q) = L L^T, B = J L^-T. Hartree atomic units.
import tracemalloc
from types import SimpleNamespace
import numpy as np
from scipy.linalg import cholesky, inv
from scipy.constants import physical_constants
from pyscf import gto, scf, df, mp

AXIS = np.array([1.0, 2.0, 2.0]) / 3.0
tally = None  # a dictionary while multiplications are being counted


class CountedNumber(float):
    """A float that counts every multiplication in which it takes part."""
    total = 0

    def __mul__(self, other):
        CountedNumber.total += 1
        return float.__mul__(self, other)

    __rmul__ = __mul__


def multiply(step, left, right):
    """Matrix product; in counting mode the executed products are recorded."""
    if tally is None:
        return left @ right
    before = CountedNumber.total
    counted = np.empty(left.size, dtype=object)
    counted[:] = [CountedNumber(x) for x in left.ravel()]
    result = counted.reshape(left.shape) @ right.astype(object)
    tally[step] = tally.get(step, 0) + CountedNumber.total - before
    return result.astype(float)


def build(bond):
    mol = gto.M(atom=[["F", (0.0, 0.0, 0.0)], ["H", tuple(bond * AXIS)]],
                unit="Bohr", basis="cc-pvdz", verbose=0)
    return mol, df.addons.make_auxmol(mol, "cc-pvdz-jkfit")


def integrals(mol, auxmol):
    h = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    J = np.ascontiguousarray(df.incore.aux_e2(mol, auxmol, "int3c2e"))
    return h, mol.intor("int1e_ovlp"), J, auxmol.intor("int2c2e")


def run_scf(mol, h, S, coulomb_exchange):
    mf = scf.RHF(mol)
    mf.get_hcore = lambda *args: h
    mf.get_ovlp = lambda *args: S
    mf.get_jk = lambda mol=None, dm=None, *a, **k: coulomb_exchange(np.asarray(dm))
    mf.direct_scf = False
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-11, 1e-9, 200
    mf.kernel()
    assert mf.converged
    return mf


def reference_energy(mol, h, S, J, V):
    """Independent road: explicit four-index fitted integrals, textbook MP2 sum."""
    eri = np.einsum("pqA,rsA->pqrs", J, np.tensordot(J, inv(V), 1), optimize=True)
    mf = run_scf(mol, h, S, lambda dm: (np.einsum("pqrs,rs->pq", eri, dm),
                                       np.einsum("prqs,rs->pq", eri, dm)))
    o = mol.nelectron // 2
    Co, Cv = mf.mo_coeff[:, :o], mf.mo_coeff[:, o:]
    K = np.einsum("pqrs,pi,qa,rj,sb->iajb", eri, Co, Cv, Co, Cv, optimize=True)
    eo, ev = mf.mo_energy[:o], mf.mo_energy[o:]
    gap = (eo[:, None, None, None] - ev[None, :, None, None]
           + eo[None, None, :, None] - ev[None, None, None, :])
    e2 = np.sum(K * (2 * K - K.transpose(0, 3, 2, 1)) / gap)
    return mf.e_tot, e2


def amplitude_pass(B_ov, eps_o, eps_v):
    """One sweep over occupied k; amplitudes live only in blocks of size o v^2."""
    o, v, M = B_ov.shape
    B_flat = B_ov.reshape(o * v, M)
    D_oo, D_vv, G3, energy = np.zeros((o, o)), np.zeros((v, v)), np.empty((o, v, M)), 0.0
    for k in range(o):
        K = multiply("pair integrals", B_flat, B_ov[k].T).reshape(o, v, v)
        t = K / (eps_o[:, None, None] + eps_o[k] - eps_v[None, :, None] - eps_v)
        u = 2 * t - t.transpose(0, 2, 1)
        energy += np.sum(K * u)
        D_oo -= 2 * multiply("occupied density", u.reshape(o, -1), t.reshape(o, -1).T)
        D_vv += 2 * multiply("virtual density", u.transpose(1, 0, 2).reshape(v, -1),
                             t.transpose(1, 0, 2).reshape(v, -1).T)
        G3[k] = multiply("three-index density", u.reshape(o * v, v).T, B_flat)
    return energy, D_oo, D_vv, G3


def analytic_gradient(mol, auxmol):
    h, S, J, V = integrals(mol, auxmol)
    N, M, o = len(S), len(V), mol.nelectron // 2
    v = N - o
    Linv = inv(cholesky(V, lower=True))
    B_ao = multiply("fitted integrals", J.reshape(N * N, M), Linv.T).reshape(N, N, M)

    def coulomb_exchange(dm):
        coulomb = B_ao @ (dm.ravel() @ B_ao.reshape(N * N, M))
        half = (dm @ B_ao.reshape(N, N * M)).reshape(N, N, M)
        exchange = B_ao.reshape(N, N * M) @ half.transpose(0, 2, 1).reshape(N * M, N)
        return coulomb, exchange

    mf = run_scf(mol, h, S, coulomb_exchange)
    C, eps = mf.mo_coeff, mf.mo_energy
    half = multiply("MO transformation", C.T, B_ao.reshape(N, N * M)).reshape(N, N, M)
    B = multiply("MO transformation", C.T,
                 half.transpose(1, 0, 2).reshape(N, N * M)).reshape(N, N, M)
    B_occ = np.ascontiguousarray(B[:, :o])
    e2, D_oo, D_vv, G3 = amplitude_pass(np.ascontiguousarray(B[:o, o:]), eps[:o], eps[o:])

    L1 = 4 * multiply("orbital Lagrangian", B[:, o:].reshape(N, v * M),
                      G3.reshape(o, v * M).T)
    L2 = 4 * multiply("orbital Lagrangian", B_occ.reshape(N, o * M),
                      G3.transpose(0, 2, 1).reshape(o * M, v))
    applications = 0

    def mean_field(P):
        """Coulomb minus half exchange of a symmetric P, occupied columns only."""
        nonlocal applications
        applications += 1
        name = "one response product"
        fit = multiply(name, P.reshape(1, N * N), B.reshape(N * N, M))
        coulomb = multiply(name, B_occ.reshape(N * o, M), fit.T).reshape(N, o)
        PB = multiply(name, P, B_occ.reshape(N, o * M)).reshape(N, o, M)
        exchange = multiply(name, B.reshape(N, N * M),
                            PB.transpose(0, 2, 1).reshape(N * M, o))
        return coulomb - 0.5 * exchange

    P = np.zeros((N, N))
    P[:o, :o], P[o:, o:] = D_oo, D_vv
    rhs = 0.5 * (L2[:o].T - L1[o:]) - 2 * mean_field(P)[o:]
    gap = eps[o:, None] - eps[None, :o]

    def hessian(z):
        Z = np.zeros((N, N))
        Z[o:, :o], Z[:o, o:] = z, z.T
        return gap * z + 2 * mean_field(Z)[o:]

    # preconditioned conjugate gradients for the orbital response
    z = rhs / gap
    residual = rhs - hessian(z)
    direction = residual / gap
    weight = np.sum(residual * direction)
    for _ in range(80):
        if np.abs(residual).max() < 1e-10:
            break
        image = hessian(direction)
        length = weight / np.sum(direction * image)
        z = z + length * direction
        residual = residual - length * image
        new_weight = np.sum(residual**2 / gap)
        direction = residual / gap + new_weight / weight * direction
        weight = new_weight
    assert np.abs(residual).max() < 1e-10
    P[o:, :o], P[:o, o:] = z, z.T

    Y = 2 * eps[:, None] * P
    Y[:, :o] += 4 * np.diag(eps)[:, :o] + 4 * mean_field(P) + L1
    Y[:, o:] += L2
    asymmetry = np.abs(Y - Y.T).max()
    W = C @ (0.25 * (Y + Y.T)) @ C.T

    D0 = np.diag(np.r_[2.0 * np.ones(o), np.zeros(v)])
    X = P + 0.5 * D0
    d = D0.ravel() @ B.reshape(N * N, M)
    x = X.ravel() @ B.reshape(N * N, M)
    theta = -multiply("exchange density", X, B_occ.reshape(N, o * M)).reshape(N, o, M)
    theta[o:] += 2 * G3.transpose(1, 0, 2)
    gamma = multiply("metric density", theta.reshape(N * o, M).T, B_occ.reshape(N * o, M))
    gamma = gamma + 0.5 * (np.outer(d, x) + np.outer(x, d))
    name = "auxiliary back-transform"
    gamma = multiply(name, multiply(name, Linv.T, gamma), Linv)
    theta = multiply(name, theta.reshape(N * o, M), Linv).reshape(N, o, M)
    d, x = d @ Linv, x @ Linv
    D0_ao, X_ao, D_ao = C @ D0 @ C.T, C @ X @ C.T, C @ (P + D0) @ C.T

    def three_index_density(q0, q1):
        """Gamma in the AO basis for auxiliary functions q0..q1-1 only."""
        n = q1 - q0
        part = multiply("AO back-transform", C, theta[:, :, q0:q1].reshape(N, o * n))
        part = part.reshape(N, o, n).transpose(0, 2, 1).reshape(N * n, o)
        part = multiply("AO back-transform", part, C[:, :o].T).reshape(N, n, N)
        part = part.transpose(0, 2, 1)
        return (part + part.transpose(1, 0, 2) + X_ao[:, :, None] * d[q0:q1]
                + D0_ao[:, :, None] * x[q0:q1])

    # contraction with derivative integrals, one auxiliary shell at a time
    terms = {key: np.zeros((mol.natm, 3)) for key in
             ("nuclear repulsion", "one-electron", "three-index", "two-index", "overlap")}
    nuc_grad = scf.RHF(mol).nuc_grad_method()
    terms["nuclear repulsion"] += nuc_grad.grad_nuc(mol)
    h_derivative = nuc_grad.hcore_generator(mol)
    dS, dV = mol.intor("int1e_ipovlp"), auxmol.intor("int2c2e_ip1")
    ao, aux = mol.aoslice_by_atom()[:, 2:], auxmol.aoslice_by_atom()[:, 2:]
    for A in range(mol.natm):
        a0, a1 = ao[A]
        q0, q1 = aux[A]
        terms["one-electron"][A] += np.einsum("xpq,pq->x", h_derivative(A), D_ao)
        terms["overlap"][A] += 2 * np.einsum("xpq,pq->x", dS[:, a0:a1], W[a0:a1])
        terms["two-index"][A] += 2 * np.einsum("xpq,pq->x", dV[:, q0:q1], gamma[q0:q1])
    both, nb, loc = mol + auxmol, mol.nbas, auxmol.ao_loc_nr()
    for s in range(auxmol.nbas):
        density = three_index_density(loc[s], loc[s + 1])
        shells = (0, nb, 0, nb, nb + s, nb + s + 1)
        orbital_part = both.intor("int3c2e_ip1", shls_slice=shells)
        aux_part = both.intor("int3c2e_ip2", shls_slice=shells)
        for A in range(mol.natm):
            a0, a1 = ao[A]
            terms["three-index"][A] -= 2 * np.einsum(
                "xpqs,pqs->x", orbital_part[:, a0:a1], density[a0:a1])
        terms["three-index"][auxmol.bas_atom(s)] -= np.einsum(
            "xpqs,pqs->x", aux_part, density)
    return SimpleNamespace(e_hf=mf.e_tot, e2=e2, D=D_ao, W=W, gamma=gamma, terms=terms,
                           density=three_index_density, total=sum(terms.values()),
                           asymmetry=asymmetry, applications=applications,
                           z_max=np.abs(z).max(), sizes=(o, v, N, M))


def operation_formulas(o, v, N, M):
    return {"fitted integrals": N**2 * M**2,
            "MO transformation": 2 * N**3 * M,
            "pair integrals": o**2 * v**2 * M,
            "occupied density": o**3 * v**2,
            "virtual density": o**2 * v**3,
            "three-index density": o**2 * v**2 * M,
            "orbital Lagrangian": 2 * N * o * v * M,
            "one response product": 2 * N**2 * o * M + N**2 * M + N * o * M,
            "exchange density": N**2 * o * M,
            "metric density": N * o * M**2,
            "auxiliary back-transform": N * o * M**2 + 2 * M**3,
            "AO back-transform": 2 * N**2 * o * M}


def slope(function, step):
    """Four-energy central difference at zero."""
    return (8 * (function(step) - function(-step))
            - function(2 * step) + function(-2 * step)) / (12 * step)


def bond_slope(bond):
    def energy(shift):
        mol, auxmol = build(bond + shift)
        return sum(reference_energy(mol, *integrals(mol, auxmol)))
    return slope(energy, 5e-3)


# The gradient at the chosen bond length, counting the multiplications made in multiply();
# the SCF, the AO transforms of D and W and the derivative contractions are not counted
R = 1.80
mol, auxmol = build(R)
tally = {}
result = analytic_gradient(mol, auxmol)
measured, tally = tally, None
o, v, N, M = result.sizes
measured["one response product"] /= result.applications
formulas = operation_formulas(o, v, N, M)
assert set(measured) == set(formulas)
for step in formulas:
    assert measured[step] == formulas[step], step

# Energies, symmetry of the orbital derivative and the density identities
h, S, J, V = integrals(mol, auxmol)
e_hf_ref, e2_ref = reference_energy(mol, h, S, J, V)
assert abs(result.e_hf - e_hf_ref) < 1e-9 and abs(result.e2 - e2_ref) < 1e-8
assert result.asymmetry < 1e-7
Gamma = result.density(0, M)
two_electron = 0.5 * np.sum(Gamma * J)
energy_from_densities = mol.energy_nuc() + np.sum(h * result.D) + two_electron
assert abs(energy_from_densities - e_hf_ref - e2_ref) < 1e-7
assert abs(two_electron - np.sum(result.gamma * V)) < 1e-8
identity = h @ result.D + np.einsum("prA,rqA->pq", J, Gamma, optimize=True)
identity_error = np.abs(S @ result.W - identity).max()
assert identity_error < 1e-6

# Total energy derivatives with respect to the integrals:
# D for h, Gamma for J, -W for S and -gamma for V
rng = np.random.default_rng(7)
L = cholesky(V, lower=True)


def random_symmetric(shape, size):
    a = rng.normal(size=shape) * size
    return a + a.swapaxes(0, 1)


dh, dS = random_symmetric((N, N), 0.03), random_symmetric((N, N), 0.01)
dJ = random_symmetric((N, N, M), 0.01) @ L.T
dV = L @ random_symmetric((M, M), 0.01) @ L.T
density_tests = {
    "D (change of h)": (np.sum(result.D * dh),
                        lambda s: sum(reference_energy(mol, h + s * dh, S, J, V))),
    "W (change of S)": (-np.sum(result.W * dS),
                        lambda s: sum(reference_energy(mol, h, S + s * dS, J, V))),
    "Gamma (change of J)": (np.sum(Gamma * dJ),
                            lambda s: sum(reference_energy(mol, h, S, J + s * dJ, V))),
    "gamma (change of V)": (-np.sum(result.gamma * dV),
                            lambda s: sum(reference_energy(mol, h, S, J, V + s * dV)))}
density_results = {}
for name, (analytic, energy) in density_tests.items():
    numeric = slope(energy, 1e-3)
    density_results[name] = (analytic, numeric)
    assert abs(analytic - numeric) < 1e-6 * max(1.0, abs(analytic)), name

# The force itself
force_slope = result.total[1] @ AXIS
numeric_slope = bond_slope(R)
assert abs(force_slope - numeric_slope) < 2e-7
assert np.abs(result.total.sum(axis=0)).max() < 1e-7
assert np.abs(result.total[1] - force_slope * AXIS).max() < 1e-7

# Unfitted MP2 shows the size of the fitting error
plain = scf.RHF(mol)
plain.conv_tol, plain.conv_tol_grad = 1e-11, 1e-8
plain.kernel()
plain_mp2 = mp.MP2(plain)
plain_mp2.kernel()
plain_slope = plain_mp2.nuc_grad_method().kernel()[1] @ AXIS
assert abs(plain_mp2.e_tot - e_hf_ref - e2_ref) < 1e-3
assert abs(plain_slope - force_slope) < 1e-3

# Bond length at which the analytic force vanishes (secant method)
r_old, g_old, r_new = R, force_slope, 1.74
for _ in range(12):
    g_new = analytic_gradient(*build(r_new)).total[1] @ AXIS
    if abs(g_new) < 1e-8:
        break
    r_old, g_old, r_new = r_new, g_new, r_new - g_new * (r_new - r_old) / (g_new - g_old)
assert abs(g_new) < 1e-8
slope_at_minimum = bond_slope(r_new)
assert abs(slope_at_minimum) < 2e-7

# Measured peak memory of the amplitude pass on a larger random three-index array
mo, mv, mM = 40, 60, 200
B_random = rng.normal(size=(mo, mv, mM)) * 0.05
eps_o, eps_v = -np.linspace(2.0, 0.5, mo), np.linspace(0.1, 3.0, mv)
tracemalloc.start()
amplitude_pass(B_random, eps_o, eps_v)
peak = tracemalloc.get_traced_memory()[1] / 8
tracemalloc.stop()
blocks = (peak - mo * mv * mM) / (mo * mv**2)
assert blocks < 7.5
assert peak < 0.5 * mo**2 * mv**2

bohr = physical_constants["atomic unit of length"][0] * 1e10
force_unit = physical_constants["atomic unit of force"][0] * 1e9
print("HF molecule, all-electron RI-MP2/cc-pVDZ, cc-pVDZ-JKFIT")
print(f"bond length R = {R:.2f} bohr; o = {o}, v = {v}, N = {N}, M = {M}")
print(f"fitted RHF energy        {result.e_hf:.8f} hartree")
print(f"fitted MP2 correlation   {result.e2:.8f} hartree")
print(f"fitted total energy      {result.e_hf + result.e2:.8f} hartree")
print(f"unfitted total energy    {plain_mp2.e_tot:.8f} hartree")
print(f"energy from densities    {energy_from_densities:.8f} hartree")
print("contributions to dE/dR (hartree/bohr):")
for name, term in result.terms.items():
    print(f"  {name:20s} {term[1] @ AXIS:14.8f}")
print(f"dE/dR analytic           {force_slope:.8f} hartree/bohr")
print(f"dE/dR finite difference  {numeric_slope:.8f} hartree/bohr")
print(f"dE/dR unfitted MP2       {plain_slope:.8f} hartree/bohr")
print(f"dE/dR analytic           {force_slope * force_unit:.4f} nN")
print(f"largest |z|: {result.z_max:.5f}; mean-field products: {result.applications}")
print(f"asymmetry of Y: {result.asymmetry:.1e} hartree")
print(f"error of S W = h D + sum J Gamma: {identity_error:.1e} hartree")
print("density tests: analytic, finite difference (hartree)")
for name, (analytic, numeric) in density_results.items():
    print(f"  {name:20s} {analytic:14.8f} {numeric:14.8f}")
print(f"zero-force bond length   {r_new:.5f} bohr = {r_new * bohr:.5f} angstrom")
print(f"finite-difference dE/dR there: {slope_at_minimum:.1e} hartree/bohr")
bo, bv, bM = 50, 450, 1500
bN = bo + bv
print(f"model size: o = {bo}, v = {bv}, N = {bN}, M = {bM}")
print("multiplications: counted for HF, formula for model size")
model = operation_formulas(bo, bv, bN, bM)
for step in formulas:
    print(f"  {step:25s} {measured[step]:10.0f} {model[step]:11.3e}")
print("memory: numbers for HF, GB (10^9 bytes) for model size")


def memory_formulas(o, v, N, M):
    return {"B, N^2 M": N**2 * M, "Theta, N o M": N * o * M, "G, o v M": o * v * M,
            "metric, M^2": M**2, "one amplitude block, o v^2": o * v**2,
            "avoided amplitudes, o^2 v^2": o**2 * v**2,
            "avoided AO integrals, N^4/8": N**4 / 8}


model_memory = memory_formulas(bo, bv, bN, bM)
for name, number in memory_formulas(o, v, N, M).items():
    print(f"  {name:29s} {number:9.0f} {model_memory[name] * 8e-9:10.4f}")
print(f"memory test: o = {mo}, v = {mv}, M = {mM}; peak {peak:.0f} numbers")
print(f"  = o v M + {blocks:.2f} o v^2; full amplitudes {mo**2 * mv**2} numbers")
print("all tests passed")
```

Running it gives:

```
HF molecule, all-electron RI-MP2/cc-pVDZ, cc-pVDZ-JKFIT
bond length R = 1.80 bohr; o = 5, v = 14, N = 19, M = 93
fitted RHF energy        -100.01675562 hartree
fitted MP2 correlation   -0.20523497 hartree
fitted total energy      -100.22199060 hartree
unfitted total energy    -100.22205624 hartree
energy from densities    -100.22199060 hartree
contributions to dE/dR (hartree/bohr):
  nuclear repulsion       -2.77777778
  one-electron             6.86865170
  three-index             -4.89071371
  two-index                1.26902274
  overlap                 -0.43413031
dE/dR analytic           0.03505263 hartree/bohr
dE/dR finite difference  0.03505263 hartree/bohr
dE/dR unfitted MP2       0.03503669 hartree/bohr
dE/dR analytic           2.8879 nN
largest |z|: 0.01544; mean-field products: 12
asymmetry of Y: 1.3e-10 hartree
error of S W = h D + sum J Gamma: 7.5e-10 hartree
density tests: analytic, finite difference (hartree)
  D (change of h)         -0.11731665    -0.11731665
  W (change of S)          1.93108242     1.93108242
  Gamma (change of J)      0.75176457     0.75176459
  gamma (change of V)      1.32203982     1.32203980
zero-force bond length   1.73728 bohr = 0.91933 angstrom
finite-difference dE/dR there: -9.3e-09 hartree/bohr
model size: o = 50, v = 450, N = 500, M = 1500
multiplications: counted for HF, formula for model size
  fitted integrals             3122289   5.625e+11
  MO transformation            1275774   3.750e+11
  pair integrals                455700   7.594e+11
  occupied density               24500   2.531e+10
  virtual density                68600   2.278e+11
  three-index density           455700   7.594e+11
  orbital Lagrangian            247380   3.375e+10
  one response product          378138   3.791e+10
  exchange density              167865   1.875e+10
  metric density                821655   5.625e+10
  auxiliary back-transform     2430369   6.300e+10
  AO back-transform             335730   3.750e+10
memory: numbers for HF, GB (10^9 bytes) for model size
  B, N^2 M                          33573     3.0000
  Theta, N o M                       8835     0.3000
  G, o v M                           6510     0.2700
  metric, M^2                        8649     0.0180
  one amplitude block, o v^2          980     0.0810
  avoided amplitudes, o^2 v^2        4900     4.0500
  avoided AO integrals, N^4/8       16290    62.5000
memory test: o = 40, v = 60, M = 200; peak 1209029 numbers
  = o v M + 5.06 o v^2; full amplitudes 5760000 numbers
all tests passed
```
